# Phonon Occupation Factors in the Cubic Bubble Self-Energy: a program that tests the result

```python
"""
Cubic bubble self-energy of a phonon (hbar = 1, T stands for k_B T).
H = sum w (a^+ a + 1/2) + (1/6) sum Phi A A A,  A = a + a^+.
Result under test, for Matsubara frequency nu:
  Pi(i nu) = -(1/2) sum |Phi|^2 S,
  S = (1+n1+n2) 2(w1+w2)/(nu^2+(w1+w2)^2)
    + (n1-n2)   2(w2-w1)/(nu^2+(w2-w1)^2),
with n1, n2 the Bose occupations of the internal phonons w1, w2.
After continuation, Gamma = -Im Pi is the half width at half maximum
and 2*Gamma is the relaxation rate of the phonon population.
Example: energies in meV, a two-branch model in a spherical zone,
x = |k| / zone radius, |Phi|^2 = G3^2 / (number of cells).
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.constants import hbar, k as k_boltz, e as q_e, c as c_light, h as h_planck

KB = k_boltz / q_e * 1e3                  # meV per K
HBAR = hbar / q_e * 1e15                  # meV ps
TO_CM = q_e * 1e-3 / (h_planck * c_light * 100)   # cm^-1 per meV


def occ(w, T):
    return 1.0 / np.expm1(w / T)


def pair_formula(nu, w1, w2, T):
    n1, n2, s, d = occ(w1, T), occ(w2, T), w1 + w2, w2 - w1
    return ((1 + n1 + n2) * 2 * s / (nu**2 + s**2)
            + (n1 - n2) * 2 * d / (nu**2 + d**2))


def pair_brute(l, w1, w2, T, M=20000):
    """Explicit Matsubara sum of the two free propagators."""
    wm = 2 * np.pi * T * np.arange(-M, M + 1)
    nu = 2 * np.pi * T * l
    return T * np.sum(4 * w1 * w2 / ((wm**2 + w1**2) * ((nu - wm)**2 + w2**2)))


# --- symbolic residues; y stands for i*nu ---
z, y, s1, s2, m1, m2 = sp.symbols("z y w1 w2 n1 n2")
f = 4 * s1 * s2 / ((s1**2 - z**2) * (s2**2 - (y - z)**2))
poles = [(s1, m1), (-s1, -1 - m1), (y + s2, m2), (y - s2, -1 - m2)]
res_sum = -sum(bose * sp.cancel((z - p) * f).subs(z, p) for p, bose in poles)
target = ((1 + m1 + m2) * 2 * (s1 + s2) / ((s1 + s2)**2 - y**2)
          + (m1 - m2) * 2 * (s2 - s1) / ((s2 - s1)**2 - y**2))
assert sp.simplify(res_sum - target) == 0

# --- explicit sums against the closed form ---
for w1, w2, T in [(1.0, 2.5, 0.7), (3.0, 0.4, 2.0), (1.2, 1.2, 0.5)]:
    for l in (1, 2, 5):
        a, b = pair_brute(l, w1, w2, T), pair_formula(2*np.pi*T*l, w1, w2, T)
        assert abs(a / b - 1) < 1e-8
# static exception for equal frequencies
w_eq, T_eq = 1.2, 0.5
static_extra = pair_brute(0, w_eq, w_eq, T_eq) - pair_formula(0.0, w_eq, w_eq + 1e-300, T_eq) \
    if False else pair_brute(0, w_eq, w_eq, T_eq) - (1 + 2 * occ(w_eq, T_eq)) / w_eq
static_pred = 2 * occ(w_eq, T_eq) * (1 + occ(w_eq, T_eq)) / T_eq
assert abs(static_extra / static_pred - 1) < 1e-8


# --- exact diagonalization: prefactor and sign of the self-energy ---
def lower(n):
    return np.diag(np.sqrt(np.arange(1.0, n)), 1)


def embed(op, j, dims):
    out = np.eye(1)
    for i, n in enumerate(dims):
        out = np.kron(out, op if i == j else np.eye(n))
    return out


def exact_minus_pi(freqs, dims, make_V, T, nu):
    """-Pi(i nu) of mode 0 from the exact thermal correlation function."""
    A = [embed(lower(n) + lower(n).T, j, dims) for j, n in enumerate(dims)]
    H = make_V(A)
    for j, n in enumerate(dims):
        H = H + freqs[j] * embed(np.diag(np.arange(float(n))), j, dims)
    E, U = np.linalg.eigh(H)
    p = np.exp(-(E - E[0]) / T)
    p /= p.sum()
    A0 = U.T @ A[0] @ U
    gap = E[None, :] - E[:, None]
    G = np.sum(A0**2 * (p[:, None] - p[None, :]) * gap / (gap**2 + nu**2))
    return (freqs[0]**2 + nu**2) / (2 * freqs[0]) - 1 / G


T_ed, g_ed = 0.4, 0.005
nu_ed = 2 * np.pi * T_ed
ed_distinct = exact_minus_pi((0.95, 0.5, 1.3), (12, 13, 7),
                             lambda A: g_ed * A[0] @ A[1] @ A[2],
                             T_ed, nu_ed) / g_ed**2
th_distinct = pair_formula(nu_ed, 0.5, 1.3, T_ed)      # two orderings times 1/2
ed_equal = exact_minus_pi((0.95, 0.6), (12, 16),
                          lambda A: 0.5 * g_ed * A[0] @ A[1] @ A[1],
                          T_ed, nu_ed) / g_ed**2
th_equal = 0.5 * pair_formula(nu_ed, 0.6, 0.6, T_ed)
# remaining difference is of relative order g^2
assert abs(ed_distinct / th_distinct - 1) < 1e-3
assert abs(ed_equal / th_equal - 1) < 1e-3

# --- occupation factors as thermal averages of commutators ---
dims, wa, wb, Tc = (26, 26), 1.0, 1.7, 0.8
b1, b2 = embed(lower(26), 0, dims), embed(lower(26), 1, dims)
levels = np.add.outer(wa * np.arange(26), wb * np.arange(26)).ravel()
prob = np.exp(-levels / Tc)
prob /= prob.sum()


def mean_commutator(X):
    return np.sum(prob * (np.sum(X * X, axis=1) - np.sum(X * X, axis=0)))


assert abs(mean_commutator(b1 @ b2) - (1 + occ(wa, Tc) + occ(wb, Tc))) < 1e-9
assert abs(mean_commutator(b1.T @ b2) - (occ(wa, Tc) - occ(wb, Tc))) < 1e-9

# --- model crystal, energies in meV ---
W0, WA, WO, WD, G3 = 8.0, 6.0, 14.0, 2.0, 0.3
HALF_PI = np.pi / 2


def ac(x):
    return WA * np.sin(HALF_PI * x)


def op(x):
    return WO - WD * np.sin(HALF_PI * x)**2


def slope(branch, x):
    s, c = np.sin(HALF_PI * x), np.cos(HALF_PI * x)
    return HALF_PI * c * (WA if branch is ac else -2 * WD * s)


# (first phonon, second phonon, +1 decay or -1 absorption, orderings)
DECAY, ABSORB = (ac, ac, 1, 1), (ac, op, -1, 2)
CHANNELS = [DECAY, (ac, op, 1, 2), (op, op, 1, 1), ABSORB]


def factor(w1, w2, sign, T):
    return 1 + occ(w1, T) + occ(w2, T) if sign > 0 else occ(w1, T) - occ(w2, T)


def resonance(omega, ch):
    """Wave number and joint density where the channel conserves energy."""
    p, q, sign, _ = ch
    def miss(x):
        return q(x) + sign * p(x) - omega
    if miss(0.0) * miss(1.0) >= 0:
        return None
    x = brentq(miss, 0.0, 1.0, xtol=1e-15)
    return x, 3 * x**2 / abs(slope(q, x) + sign * slope(p, x))


def width(omega, T, ch):
    r = resonance(omega, ch)
    if r is None:
        return 0.0
    x, rho = r
    return HALF_PI * G3**2 * ch[3] * rho * factor(ch[0](x), ch[1](x), ch[2], T)


def total(omega, T):
    return sum(width(omega, T, ch) for ch in CHANNELS)


XM = (np.arange(40000) + 0.5) / 40000
WT = 3 * XM**2 / 40000


def retarded(omega, eta, T):
    zz, out = omega + 1j * eta, 0
    for p, q, sign, mult in CHANNELS:
        w1, w2 = p(XM), q(XM)
        Om = w2 + sign * w1
        out -= 0.5 * G3**2 * mult * np.sum(
            WT * factor(w1, w2, sign, T) * (1 / (Om - zz) + 1 / (Om + zz)))
    return out


# continuation: dispersion integral of Gamma against brute Matsubara sums
T50 = 50 * KB
nu50 = 2 * np.pi * T50
t, wt = np.polynomial.legendre.leggauss(60)
disp = 0.0
for ch in CHANNELS:
    ends = [ch[1](v) + ch[2] * ch[0](v) for v in (0.0, 1.0)]
    mid, half = sum(ends) / 2, abs(ends[1] - ends[0]) / 2
    for ti, wi in zip(t, wt):
        om = mid + half * np.sin(HALF_PI * ti)
        jac = half * np.cos(HALF_PI * ti) * HALF_PI
        disp += wi * jac * width(om, T50, ch) * 2 * om / (om**2 + nu50**2) / np.pi
t, wt = np.polynomial.legendre.leggauss(40)
brute = 0.0
for ti, wi in zip((t + 1) / 2, wt / 2):
    S = (pair_brute(1, ac(ti), ac(ti), T50) + 2 * pair_brute(1, ac(ti), op(ti), T50)
         + pair_brute(1, op(ti), op(ti), T50))
    brute += wi * 3 * ti**2 * 0.5 * G3**2 * S
assert abs(disp / brute - 1) < 1e-4

# one phonon decaying into a dense set of pairs, cold crystal
N, g_dyn = 1500, 0.15
xs = (np.arange(N) + 0.5) / N
H = np.diag(np.concatenate(([W0], 2 * ac(xs))))
H[0, 1:] = H[1:, 0] = g_dyn * np.sqrt(0.5 * 3 * xs**2 / N)
E, U = np.linalg.eigh(H)
t_a, t_b = 50.0, 500.0                    # in 1/meV, before the recurrence
P_a, P_b = [abs(np.sum(U[0]**2 * np.exp(-1j * E * tt)))**2 for tt in (t_a, t_b)]
rate_dyn = np.log(P_a / P_b) / (t_b - t_a)
rate_th = 2 * total(W0, 1 * KB) * (g_dyn / G3)**2
# weak-coupling corrections of relative order g^2 remain
assert abs(rate_dyn / rate_th - 1) < 0.02

# --- worked example at 300 K ---
T3 = 300 * KB
xd, rho_d = resonance(W0, DECAY)
xa, rho_a = resonance(W0, ABSORB)
wd, w1, w2 = ac(xd), ac(xa), op(xa)
Fd, Fa = factor(wd, wd, 1, T3), factor(w1, w2, -1, T3)
net = 1 - np.exp(-W0 / T3)                # reverse rate by detailed balance
assert abs((occ(wd, T3) + 1)**2 * net / Fd - 1) < 1e-9
assert abs(occ(w1, T3) * (occ(w2, T3) + 1) * net / Fa - 1) < 1e-9
cl_d, cl_a = T3 * W0 / wd**2, T3 * W0 / (w1 * w2)
assert abs(cl_d / Fd - 1) < 0.01 and abs(cl_a / Fa - 1) < 0.01
gam = total(W0, T3)
Pi3 = retarded(W0, 0.01, T3)
assert abs(-Pi3.imag / gam - 1) < 0.02    # finite smearing of 0.01 meV
T_cross = brentq(lambda K: width(W0, K*KB, ABSORB) - width(W0, K*KB, DECAY), 10, 300)

# --- neglected effects at 300 K ---
gam_broad = -retarded(W0, 2 * gam, T3).imag
gruneisen, alpha = 1.5, 1.5e-5            # rough inputs
expansion = -3 * gruneisen * alpha * 300 * W0
gam_shift = total(W0 + Pi3.real, T3)
gam_both = total(W0 + Pi3.real + expansion, T3)
G4, step, K = G3**2 / W0, 0.05, 300       # scaling estimate of quartic coupling
spec = np.zeros(2 * K + 1)
for branch in (ac, op):
    w = branch(XM)
    idx = np.rint(w / step).astype(int)
    spec += np.bincount(K + idx, WT * (occ(w, T3) + 1), 2 * K + 1)
    spec += np.bincount(K - idx, WT * occ(w, T3), 2 * K + 1)
triple = np.convolve(np.convolve(spec, spec), spec)
gam4 = np.pi / 6 * G4**2 * net * triple[3 * K + int(round(W0 / step))] / step

print("CHECKS (model units, hbar = k_B = 1)")
print(f"exact diag., daughters 0.5 and 1.3, T 0.4: -Pi/g^2 = {ed_distinct:.5f}")
print(f"  bubble formula: {th_distinct:.5f}")
print(f"exact diag., equal daughters 0.6, T 0.4: -Pi/g^2 = {ed_equal:.5f}")
print(f"  bubble formula: {th_equal:.5f}")
print(f"static extra term, w 1.2, T 0.5: sum {static_extra:.5f}, 2n(n+1)/T {static_pred:.5f}")
print(f"-Pi(i nu_1) of model crystal at 50 K: Matsubara {brute:.6f} meV")
print(f"  from dispersion integral of Gamma: {disp:.6f} meV")
print(f"cold decay rate / (2 Gamma), coupling {g_dyn} meV: {rate_dyn / rate_th:.4f}")
print("MODEL INPUTS (rough Bi2Te3 regime)")
print(f"phonon energy {W0} meV, acoustic top {WA} meV")
print(f"upper optical branch {WO} to {WO - WD} meV, coupling {G3} meV")
print(f"k_B T at 300 K: {T3:.3f} meV; phonon energy / k_B: {W0 / KB:.1f} K")
print("ON-SHELL CHANNELS AT 300 K")
print(f"decay: x = {xd:.4f}, daughters {wd:.3f} + {wd:.3f} meV")
print(f"  joint density {rho_d:.5f} /meV, n = {occ(wd, T3):.4f}, 1+n1+n2 = {Fd:.4f}")
print(f"absorption: x = {xa:.4f}, absorbs {w1:.3f}, makes {w2:.3f} meV")
print(f"  joint density {rho_a:.5f} /meV, n1 = {occ(w1, T3):.4f}, n2 = {occ(w2, T3):.4f}")
print(f"  n1-n2 = {Fa:.4f}")
print(f"classical factors: decay {cl_d:.4f}, absorption {cl_a:.4f}")
print("HALF WIDTHS: T (K), decay, absorption, total (meV)")
for TK in (1, 10, 50, 100, 200, 300, 400):
    gd, ga = width(W0, TK * KB, DECAY), width(W0, TK * KB, ABSORB)
    print(f"  {TK:4d}  {gd:.5f}  {ga:.5f}  {gd + ga:.5f}")
print(f"absorption overtakes decay at {T_cross:.1f} K")
print(f"full width at 300 K: {2 * gam:.4f} meV = {2 * gam * TO_CM:.2f} cm^-1")
print(f"population lifetime at 300 K: {HBAR / (2 * gam):.3f} ps")
print("NEGLECTED EFFECTS AT 300 K")
print(f"half width with only energy denominators smeared by {2 * gam:.3f} meV: {gam_broad:.4f} meV")
print(f"bubble frequency shift from the acoustic and upper optical branches only: {Pi3.real:.4f} meV")
print(f"half width at the shifted frequency: {gam_shift:.4f} meV")
print(f"rough inputs: Grueneisen {gruneisen}, linear expansion {alpha:.1e} /K")
print(f"thermal expansion shift at constant expansion coefficient: {expansion:.4f} meV")
print(f"half width with both shifts, bands fixed: {gam_both:.4f} meV")
print(f"quartic coupling by scaling: {G4:.5f} meV")
print(f"four-phonon half width, order of magnitude: {gam4:.5f} meV")
print("verified")
```

Printed output:

```
CHECKS (model units, hbar = k_B = 1)
exact diag., daughters 0.5 and 1.3, T 0.4: -Pi/g^2 = 0.62633
  bubble formula: 0.62625
exact diag., equal daughters 0.6, T 0.4: -Pi/g^2 = 0.24367
  bubble formula: 0.24358
static extra term, w 1.2, T 0.5: sum 0.43889, 2n(n+1)/T 0.43889
-Pi(i nu_1) of model crystal at 50 K: Matsubara 0.009241 meV
  from dispersion integral of Gamma: 0.009241 meV
cold decay rate / (2 Gamma), coupling 0.15 meV: 0.9982
MODEL INPUTS (rough Bi2Te3 regime)
phonon energy 8.0 meV, acoustic top 6.0 meV
upper optical branch 14.0 to 12.0 meV, coupling 0.3 meV
k_B T at 300 K: 25.852 meV; phonon energy / k_B: 92.8 K
ON-SHELL CHANNELS AT 300 K
decay: x = 0.4646, daughters 4.000 + 4.000 meV
  joint density 0.04608 /meV, n = 5.9759, 1+n1+n2 = 12.9518
absorption: x = 0.5812, absorbs 4.748, makes 12.748 meV
  joint density 0.11511 /meV, n1 = 4.9604, n2 = 1.5689
  n1-n2 = 3.3915
classical factors: decay 12.9260, absorption 3.4172
HALF WIDTHS: T (K), decay, absorption, total (meV)
     1  0.00651  0.00000  0.00651
    10  0.00664  0.00013  0.00677
    50  0.01503  0.01441  0.02944
   100  0.02857  0.03469  0.06326
   200  0.05639  0.07290  0.12930
   300  0.08438  0.11039  0.19476
   400  0.11241  0.14767  0.26007
absorption overtakes decay at 53.9 K
full width at 300 K: 0.3895 meV = 3.14 cm^-1
population lifetime at 300 K: 1.690 ps
NEGLECTED EFFECTS AT 300 K
half width with only energy denominators smeared by 0.390 meV: 0.2012 meV
bubble frequency shift from the acoustic and upper optical branches only: -0.1935 meV
half width at the shifted frequency: 0.1981 meV
rough inputs: Grueneisen 1.5, linear expansion 1.5e-05 /K
thermal expansion shift at constant expansion coefficient: -0.1620 meV
half width with both shifts, bands fixed: 0.2022 meV
quartic coupling by scaling: 0.01125 meV
four-phonon half width, order of magnitude: 0.00060 meV
verified
```
